## Changing one condition in Mg with Pb

**Question.** Magnesium contains a fraction $c$ = 1 at.% of substitutional Pb at 15 K. Let $\Delta C/C$ be the change in lattice heat capacity relative to the pure host. How does it respond if, one at a time, (a) $c$ is halved, (b) the temperature becomes 2 K or 30 K, (c) Sn replaces Pb, (d) Li replaces Pb?

**Model.** The lattice is harmonic, the defects are independent (first order in $c$), and they differ from the host by mass alone. The host is an isotropic Debye solid with assumed $\Theta$ = 400 K. Write $x=\hbar\omega/k\Theta$ and $\mu=(M'-M)/M$, where $M'$ is the defect mass and $M$ the host mass.

### The formula

Let $L_0=M\omega^2-\Phi$, with $\Phi$ the force-constant matrix, $G_0=L_0^{-1}$ at $\omega+i0$, and $L=L_0-\delta L$. Then $\det(1-G_0\delta L)=\det L/\det L_0$ is, up to a constant, $\prod_j(\omega^2-\omega_j^2)/(\omega^2-\omega_{0j}^2)$. Each factor $\omega^2-\omega_j^2$ contributes $-\pi\,\delta(\omega-\omega_j)$ to $\mathrm{Im}\,d\ln\det/d\omega$ for $\omega>0$. Hence, per defect,

$$\Delta D(\omega)=-\frac1\pi\,\mathrm{Im}\frac{d}{d\omega}\ln\det(1-G_0\delta L)=\frac3\pi\frac{d\delta}{d\omega}.$$

Here $\delta=-\arg Q$ is the phase for one of three equal polarizations. With $\delta L=-(M'-M)\omega^2$ on the defect site, inside the band

$$Q=1+\mu R-\tfrac{3\pi i}{2}\mu x^3,\qquad R=x^2\left[-3+\tfrac{3x}{2}\ln\left|\tfrac{1+x}{1-x}\right|\right],$$

$$\delta=\pm\frac\pi2-\arctan\frac{1/\mu+R}{3\pi x^3/2},$$

with the sign of $\mu$. For $\mu>0$, $\delta$ returns to 0 at the band edge. For $-1<\mu<0$ it reaches $-\pi$ there, and a local mode at $x_L>1$, where $1+\mu R=0$, restores $\delta=0$. The total change in the number of modes is therefore zero.

From $\Delta F=\int\Delta D\,f\,d\omega$ with $f=kT\ln[2\sinh(\hbar\omega/2kT)]$, two temperature derivatives and an integration by parts give

$$\frac{\Delta C}{k}=-\frac{3c}{\pi}\int_0^\infty\delta\,\frac{dE}{dx}\,dx,\qquad E=\left(\frac{y/2}{\sinh(y/2)}\right)^2,\quad y=\frac{x\Theta}{T},$$

per atom. The host has $C/k=9\int_0^1x^2E\,dx$.

### Reasoning

Since $E$ falls with $x$, $\Delta C$ has the sign of $\mu$.

- **(a)** $\Delta C$ is linear in $c$, so it halves.
- **(b)** As $T\to0$, $\delta\to\frac{3\pi}{2}\mu x^3$, so $\Delta C/C\to\frac32c\mu$, which is 11.3% for Pb. At higher $T$ the resonance enters: $\delta$ rises through $\pi/2$ at $x_r$ = 0.216, or $x_r\Theta$ = 86.2 K. For a sharp oscillator there, in a host with $C\propto T^3$, the ratio varies as $y^3E$ and peaks at $y$ = 4.93, or 17.5 K. Going from 15 K to 30 K multiplies this estimate by 0.618. Both changes should lower the ratio.
- **(c)** For $\mu>0$, $\delta$ increases with $\mu$ at every $x$ in the band. Sn has the smaller positive $\mu$, so the excess shrinks but stays positive. In the limit $T\to0$ the factor is 0.516.
- **(d)** Li has $\mu<0$, so the sign reverses.

### Calculation

The integrals give:

| Case | $\mu$ | $T$ (K) | $\Delta C/C$ (%) |
|---|---|---|---|
| Pb, reference | 7.52 | 15 | 30.0 |
| (a) Pb, half $c$ | 7.52 | 15 | 15.0 |
| (b) Pb, colder | 7.52 | 2 | 11.6 |
| (b) Pb, warmer | 7.52 | 30 | 12.7 |
| (c) Sn | 3.88 | 15 | 11.6 |
| (d) Li | −0.714 | 15 | −0.955 |

All predicted signs are confirmed. For Pb the ratio is larger at 15 K than at either 2 K or 30 K, so the model has an Einstein-like maximum between those two temperatures.